**Sidewall loss probability from radical depletion in a cylindrical hole**

The program tests $s=(\operatorname{arccosh}R)^2/(3A^2)$, where $s$ is the loss probability per sidewall impact, $R$ the ratio of mouth to floor density and $A$ the aspect ratio. For $R=2$, $A=20$ and a nonreactive floor, it gives $s=0.001445$. It asserts that angular quadrature of the cosine law reproduces the mean chord, the mean-square axial step and the Knudsen diffusivity, and that numerical integration of the slice balance returns the same $s$. A free-flight integral equation with a mirror floor gives $s=0.001348$, which is 6.7% lower; the program asserts that this deviation stays below 12% and is smaller at aspect ratio 60. Further assertions cover the sensitivity to $R$, the reactive-floor condition and the diffusivity factor for partly specular walls. The output also sizes the effects of taper, gas collisions and etch-front motion for fluorine atoms in a hole 100 nm wide and 2000 nm deep. In the diffusion model, a floor loss probability of 0.03 lowers the inferred $s$ to 0.000743, and one of 0.0667 halves the density with no sidewall loss at all.

## Program and output

```python
# Result under test: in a cylindrical hole of aspect ratio A with a nonreactive
# floor, Knudsen diffusion with sidewall loss gives
#     s = arccosh(R)^2 / (3 A^2),   R = mouth density / floor density.
# s: loss probability per sidewall impact; phi = A sqrt(3 s).
# Lengths in the transport calculations are in units of the hole diameter.
# The ballistic test solves free flight between diffuse walls, with no
# diffusion assumption. A mirror floor turns the hole into a tube of double
# length that is open to the same gas at both ends.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad, solve_ivp
from scipy.optimize import brentq

aspect = 20.0
ratio = 2.0


def loss_from_ratio(density_ratio, aspect_ratio):
    return np.arccosh(density_ratio) ** 2 / (3 * aspect_ratio ** 2)


phi = np.arccosh(ratio)
s_model = loss_from_ratio(ratio, aspect)

# --- Flight statistics from the cosine emission law ---


def flight_average(quantity):
    def integrand(beta, alpha):
        weight = np.sin(alpha) ** 2 * np.cos(beta) / np.pi
        return weight * quantity(alpha, beta)
    return dblquad(integrand, 0, np.pi, -np.pi / 2, np.pi / 2)[0]


mean_chord = flight_average(lambda a, b: np.cos(b) / np.sin(a))
mean_square_step = flight_average(lambda a, b: (np.cos(b) / np.tan(a)) ** 2)
assert abs(mean_chord - 1) < 1e-7
assert abs(mean_square_step - 2 / 3) < 1e-7
diffusivity_factor = mean_square_step / (2 * mean_chord)  # D / (d v)
assert abs(diffusivity_factor - 1 / 3) < 1e-7


def beyond(x):
    """Probability that a flight from the wall advances more than x >= 0."""
    return (x ** 2 + 0.5) / np.sqrt(x ** 2 + 1) - x


def beyond_by_angles(x):
    def integrand(beta):
        limit = np.arctan2(np.cos(beta), x)
        return np.cos(beta) * (limit / 2 - np.sin(2 * limit) / 4) / np.pi
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


for distance in (0.2, 1.0, 4.0):
    assert abs(beyond(distance) - beyond_by_angles(distance)) < 1e-8

# --- Numerical integration of the slice balance, from floor to mouth ---


def mouth_over_floor(s, taper=0.0, s_floor=0.0):
    """taper = fractional loss of diameter from mouth to floor."""
    floor_width = 1 - taper

    def balance(y, state):
        width = floor_width + taper * y / aspect
        density, flow = state
        return [flow / width ** 3, 3 * s * width * density]

    start = [1.0, 0.75 * s_floor * floor_width ** 2]
    run = solve_ivp(balance, (0, aspect), start, rtol=1e-9, atol=1e-12)
    return run.y[0, -1]


def infer_numerically(**options):
    return brentq(lambda s: mouth_over_floor(s, **options) - ratio,
                  0, 0.01, xtol=1e-11)


s_ode = infer_numerically()
assert abs(s_ode / s_model - 1) < 1e-5


def profile(fraction):
    return np.cosh(phi * (1 - fraction)) / np.cosh(phi)


# --- Ballistic transport: integral equation for the wall impact rate ---


def make_ballistic(aspect_ratio, cell):
    count = int(round(aspect_ratio / cell))
    edges = np.arange(2 * count + 1) * cell
    centres = (np.arange(count) + 0.5) * cell
    shift = edges[None, :] - centres[:, None]
    tail = beyond(np.abs(shift))
    cumulative = np.where(shift >= 0, 1 - tail, tail)
    hop = np.diff(cumulative, axis=1)
    folded = hop[:, :count] + hop[:, count:][:, ::-1]
    source = beyond(centres) + beyond(2 * aspect_ratio - centres)

    def axis_densities(s):
        impact = np.linalg.solve(np.eye(count) - (1 - s) * folded, source)
        emitted = (1 - s) * np.concatenate([impact, impact[::-1]])
        result = []
        for position in (0.0, aspect_ratio):
            offset = edges - position
            cosine = offset / np.sqrt(offset ** 2 + 0.25)
            from_wall = 0.5 * emitted @ np.diff(cosine)
            from_gas = 0.5 * (1 + cosine[0]) + 0.5 * (1 - cosine[-1])
            result.append(from_wall + from_gas)
        return result  # mouth and floor, relative to the gas far above
    return axis_densities


def infer_ballistic(solver, upper, reference="mouth"):
    def mismatch(s):
        mouth, floor = solver(s)
        return floor / (mouth if reference == "mouth" else 1.0) - 1 / ratio
    return brentq(mismatch, 0, upper, xtol=1e-9)


hole = make_ballistic(aspect, 0.025)
assert np.allclose(hole(0.0), [1, 1], atol=1e-8)
mouth_density, floor_density = hole(s_model)
s_ballistic = infer_ballistic(hole, 0.01)
s_reservoir = infer_ballistic(hole, 0.01, reference="gas")
s_coarse = infer_ballistic(make_ballistic(aspect, 0.05), 0.01)
assert abs(s_coarse / s_ballistic - 1) < 3e-3   # cell-size error
deviation = s_ballistic / s_model - 1
assert abs(deviation) < 0.12                    # finite-length effect
deep_aspect = 60.0
s_deep_model = loss_from_ratio(ratio, deep_aspect)
s_deep = infer_ballistic(make_ballistic(deep_aspect, 0.05), 0.002)
deep_deviation = s_deep / s_deep_model - 1
assert abs(deep_deviation) < abs(deviation)

# --- Diffusion model: sensitivity, reactive floor, taper, partly specular walls ---
sensitivity = 2 * ratio / (phi * np.sqrt(ratio ** 2 - 1))
step = 1e-4
numeric_slope = (np.log(loss_from_ratio(ratio * (1 + step), aspect))
                 - np.log(loss_from_ratio(ratio * (1 - step), aspect)))
assert abs(numeric_slope / (2 * step) - sensitivity) < 1e-5


def infer_with_floor(s_floor):
    strength = 0.75 * aspect * s_floor
    root = brentq(lambda p: np.cosh(p) + strength * np.sinh(p) / p - ratio,
                  1e-6, 2)
    return root ** 2 / (3 * aspect ** 2)


floor_cases = (0.01, 0.03)
s_with_floor = [infer_with_floor(value) for value in floor_cases]
for value, inferred in zip(floor_cases, s_with_floor):
    assert abs(infer_numerically(s_floor=value) / inferred - 1) < 1e-5
floor_limit = 4 / (3 * aspect)
assert abs(mouth_over_floor(0.0, s_floor=floor_limit) - ratio) < 1e-6
s_same = brentq(lambda s: infer_with_floor(s) - s, 1e-5, 0.01)
assert abs(mouth_over_floor(s_same, s_floor=s_same) - ratio) < 1e-6

taper = 0.20
s_taper = infer_numerically(taper=taper)
assert s_taper < s_model

diffuse_fraction = 0.90
specular_factor = (2 - diffuse_fraction) / diffuse_fraction
run = np.arange(1, 200)
run_weight = diffuse_fraction * (1 - diffuse_fraction) ** (run - 1)
run_factor = np.sum(run_weight * run ** 2) / np.sum(run_weight * run)
assert abs(run_factor - specular_factor) < 1e-12
s_specular = s_model * specular_factor

s_exponential = np.log(ratio) ** 2 / (3 * aspect ** 2)
s_parabolic = 2 * (ratio - 1) / (3 * aspect ** 2)

# --- Engineering example: F atoms in a dielectric contact hole ---
diameter_nm = 100.0
depth_nm = aspect * diameter_nm
pressure_mtorr = 20.0
temperature = 400.0
atom_mass_u = 18.998
cross_section_nm2 = 0.4
etch_rate_nm_min = 300.0

mass = atom_mass_u * const.atomic_mass
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
diffusivity = diffusivity_factor * diameter_nm * 1e-9 * speed
pressure = pressure_mtorr * 1e-3 * const.torr
free_path = const.k * temperature / (
    np.sqrt(2) * cross_section_nm2 * 1e-18 * pressure)
knudsen = free_path / (diameter_nm * 1e-9)
assert knudsen > 100
diffusion_time = (depth_nm * 1e-9) ** 2 / diffusivity
front_motion_nm = etch_rate_nm_min / 60 * diffusion_time
assert front_motion_nm < 1e-3 * diameter_nm

print(f"Hole diameter: {diameter_nm:.0f} nm")
print(f"Hole depth: {depth_nm:.0f} nm")
print(f"Aspect ratio: {aspect:.0f}")
print(f"Gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {temperature:.0f} K")
print(f"F atom mass: {atom_mass_u:.3f} u")
print(f"Mean thermal speed: {speed:.1f} m/s")
print(f"Mean chord / diameter: {mean_chord:.6f}")
print(f"Mean square axial step / diameter^2: {mean_square_step:.6f}")
print(f"Knudsen diffusivity: {diffusivity * 1e4:.4f} cm2/s")
print(f"phi = arccosh(2): {phi:.5f}")
print(f"Sidewall loss probability, diffusion model: {s_model:.6f}")
print(f"Same, numerical slice balance: {s_ode:.6f}")
for fraction in (0.25, 0.5, 0.75, 1.0):
    print(f"Density / mouth density at z/L = {fraction:.2f}: "
          f"{profile(fraction):.4f}")
print(f"Wrong estimate, pure exponential: {s_exponential:.6f}")
print(f"Coarse estimate, parabolic: {s_parabolic:.6f}")
print(f"Sensitivity d ln s / d ln R: {sensitivity:.3f}")
for measured in (0.45, 0.55):
    print(f"s if floor/mouth = {measured:.2f}: "
          f"{loss_from_ratio(1 / measured, aspect):.6f}")
print(f"Ballistic mouth / far gas density on axis at model s: {mouth_density:.4f}")
print(f"Ballistic floor / mouth density on axis at model s: "
      f"{floor_density / mouth_density:.4f}")
print(f"s, ballistic, mouth-plane reference: {s_ballistic:.6f}")
print(f"Ballistic change from diffusion model: {100 * deviation:.2f} %")
print(f"s, ballistic, far-gas reference: {s_reservoir:.6f}")
print(f"Ballistic change at aspect ratio {deep_aspect:.0f}: "
      f"{100 * deep_deviation:.2f} %")
print(f"s if floor has the same loss probability: {s_same:.6f}")
for value, inferred in zip(floor_cases, s_with_floor):
    print(f"s if floor loss probability is {value:.2f}: {inferred:.6f}")
print(f"Floor loss probability that alone halves density, diffusion model: {floor_limit:.4f}")
print(f"s if floor diameter is {100 * (1 - taper):.0f} % of mouth: "
      f"{s_taper:.6f}")
print(f"Diffuse fraction in specular case: {diffuse_fraction:.2f}")
print(f"Diffusivity factor in specular case: {specular_factor:.4f}")
print(f"s in specular case, diffusion model: {s_specular:.6f}")
print(f"Rough collision cross-section: {cross_section_nm2:.1f} nm2")
print(f"Gas mean free path: {free_path * 1e3:.2f} mm")
print(f"Knudsen number: {knudsen:.3g}")
print(f"Diffusion time L^2/D: {diffusion_time * 1e6:.3f} us")
print(f"Rough etch rate: {etch_rate_nm_min:.0f} nm/min")
print(f"Etch-front motion in diffusion time: {front_motion_nm:.2e} nm")
print("ALL CHECKS PASSED")
```

Output:

```
Hole diameter: 100 nm
Hole depth: 2000 nm
Aspect ratio: 20
Gas pressure: 20 mTorr
Gas temperature: 400 K
F atom mass: 18.998 u
Mean thermal speed: 667.7 m/s
Mean chord / diameter: 1.000000
Mean square axial step / diameter^2: 0.666667
Knudsen diffusivity: 0.2226 cm2/s
phi = arccosh(2): 1.31696
Sidewall loss probability, diffusion model: 0.001445
Same, numerical slice balance: 0.001445
Density / mouth density at z/L = 0.25: 0.7644
Density / mouth density at z/L = 0.50: 0.6124
Density / mouth density at z/L = 0.75: 0.5273
Density / mouth density at z/L = 1.00: 0.5000
Wrong estimate, pure exponential: 0.000400
Coarse estimate, parabolic: 0.001667
Sensitivity d ln s / d ln R: 1.754
s if floor/mouth = 0.45: 0.001720
s if floor/mouth = 0.55: 0.001210
Ballistic mouth / far gas density on axis at model s: 0.9684
Ballistic floor / mouth density on axis at model s: 0.4802
s, ballistic, mouth-plane reference: 0.001348
Ballistic change from diffusion model: -6.72 %
s, ballistic, far-gas reference: 0.001279
Ballistic change at aspect ratio 60: -2.93 %
s if floor has the same loss probability: 0.001410
s if floor loss probability is 0.01: 0.001201
s if floor loss probability is 0.03: 0.000743
Floor loss probability that alone halves density, diffusion model: 0.0667
s if floor diameter is 80 % of mouth: 0.001321
Diffuse fraction in specular case: 0.90
Diffusivity factor in specular case: 1.2222
s in specular case, diffusion model: 0.001766
Rough collision cross-section: 0.4 nm2
Gas mean free path: 3.66 mm
Knudsen number: 3.66e+04
Diffusion time L^2/D: 0.180 us
Rough etch rate: 300 nm/min
Etch-front motion in diffusion time: 8.99e-07 nm
ALL CHECKS PASSED
```
